# Office hours: subbands and Fermi level in a strained Si/SiGe well

**Lecturer:** A doped SiGe barrier fills $z<0$, and undoped strained Si fills $z>0$. Electrons from the barrier's donors collect in the Si against the interface. We want their subband energies $E_i$ and the relation between their sheet density $n_s$ and the Fermi energy $E_F$. These are the premises:

1. Electrons occupy two equivalent, uncoupled valleys, so $g=2$. Each valley is a parabolic ellipsoid with its long axis along $z$, with mass $m_z$ along $z$ and $m_t$ in the plane.
2. The barrier is infinitely high, so the envelope function vanishes at $z=0$.
3. The electrons are the only charge in the Si, and the electric field vanishes deep inside it.
4. One constant field $F>0$ replaces the true field in the Si, and this linear potential extends to $z\to\infty$.
5. The electrons are in thermal equilibrium at temperature $T$.

Here $q>0$ is the elementary charge, and all energies, $E_F$ included, are measured from the conduction-band edge in the Si at $z=0$.

**Student:** Why two masses? Couldn't one $m$ do both jobs?

**Lecturer:** Separate the variables and you'll see. The ellipsoid's axes lie along the coordinate axes, so the kinetic energy has no cross terms. With $\psi=e^{i\mathbf k\cdot\mathbf r}\varphi(z)$, where $\mathbf k$ and $\mathbf r$ lie in the plane, the total energy is

$$E=E_i+\frac{\hbar^2k^2}{2m_t},\qquad -\frac{\hbar^2}{2m_z}\varphi''+qFz\,\varphi=E_i\varphi .$$

So $m_z$ sets the subband energies, and $m_t$ will set the density of states.

## The subband energies

**Student:** How do you solve an equation with a linear potential?

**Lecturer:** By removing its constants. Define

$$\ell=\left(\frac{\hbar^2}{2m_zqF}\right)^{1/3},\qquad s=\frac{z}{\ell}-\frac{E_i}{qF\ell}.$$

Then $qFz-E_i=qF\ell\,s$. The definition of $\ell$ also gives $\hbar^2/(2m_z\ell^2)=qF\ell$, so the common factor cancels and

$$\frac{d^2\varphi}{ds^2}=s\,\varphi .$$

This is Airy's equation, with independent solutions $\mathrm{Ai}(s)$ and $\mathrm{Bi}(s)$. Since $\mathrm{Bi}$ grows without bound as $s\to\infty$, a bound state must be proportional to $\mathrm{Ai}$. The wall at $z=0$ then requires

$$\mathrm{Ai}\!\left(-\frac{E_i}{qF\ell}\right)=0 .$$

The zeros of $\mathrm{Ai}$ lie on the negative real axis. Call them $-a_i$, with $i=0,1,2,\dots$ and $a_i$ increasing. Hence

$$E_i=qF\ell\,a_i=\left(\frac{\hbar^2q^2F^2}{2m_z}\right)^{1/3}a_i .$$

**Student:** That hides the answer in $a_i$. Where does a closed formula come from?

**Lecturer:** From the asymptotic form for large positive $x$,

$$\mathrm{Ai}(-x)\simeq\frac{1}{\sqrt\pi\,x^{1/4}}\sin\!\left(\frac23x^{3/2}+\frac{\pi}{4}\right).$$

The phase starts at $\pi/4$ for $x=0$, so the sine's first zero at positive $x$ has phase $\pi$. For the zero numbered $i$,

$$\frac23a_i^{3/2}+\frac\pi4=(i+1)\pi
\quad\Longrightarrow\quad
a_i\simeq\left[\frac{3\pi}{2}\left(i+\frac34\right)\right]^{2/3}.$$

Inserting this gives

$$E_i\simeq\left(\frac{\hbar^2}{2m_z}\right)^{1/3}\left[\frac{3\pi qF}{2}\left(i+\frac34\right)\right]^{2/3}.$$

**Student:** You assumed large $x$, but the ground state has the smallest zero. Why trust it there?

**Lecturer:** Compare the zeros. A numerical root search gives $a_0=$ 2.3381 and $a_1=$ 4.0879; the closed form gives 2.3203 and 4.0818. For $i=0$ the closed form is low by 0.76 percent. I'll use the closed form from here on.

## The field belongs to the electrons

**Student:** $F$ is still a free parameter. Doesn't the electron density determine it?

**Lecturer:** It does, through Gauss's law. Let $n(z)$ be the electron density per volume and $N(z)=\int_z^\infty n(z')\,dz'$, so that $N(0)=n_s$. The charge per area beyond $z$ is $-qN(z)$, and the field vanishes at infinity. With $\varepsilon$ the permittivity of the Si, the field along $+z$ is therefore

$$F(z)=\frac{qN(z)}{\varepsilon}.$$

It's positive, so it pushes electrons toward the interface, as the potential energy $qFz$ requires.

**Student:** But that varies from $qn_s/\varepsilon$ at the interface to zero. Which constant do you pick?

**Lecturer:** Premise 4 leaves the choice open. I take the average over the electrons. Since $n=-dN/dz$,

$$F=\frac1{n_s}\int_0^\infty F(z)\,n(z)\,dz
=\frac{q}{\varepsilon n_s}\int_0^{n_s}N\,dN=\frac{qn_s}{2\varepsilon}.$$

The factor one half holds for every profile $n(z)$. The subband energies become

$$E_i\simeq\left(\frac{\hbar^2}{2m_z}\right)^{1/3}\left[\frac{3\pi q^2n_s}{4\varepsilon}\left(i+\frac34\right)\right]^{2/3}\propto n_s^{2/3}.$$

**Student:** And if I insisted on the interface field?

**Lecturer:** You'd double $F$ and multiply every $E_i$ by $2^{2/3}$. The power law in $n_s$ would stay.

## Filling the subbands

**Student:** Now the counting. Does $g=2$ mean spin or valleys?

**Lecturer:** Valleys. Spin supplies a separate factor of 2. With periodic boundary conditions there are $1/(2\pi)^2$ states per unit area and unit $k$-space area, for each spin and valley. The states of subband $i$ with wavevector below $k$ number, per area,

$$2g\,\frac{\pi k^2}{(2\pi)^2}=\frac{gk^2}{2\pi}=\frac{gm_t}{\pi\hbar^2}(E-E_i).$$

The derivative with respect to $E$ is the density of states of one subband,

$$D=\frac{gm_t}{\pi\hbar^2}\quad\text{for }E>E_i,$$

and it's zero below $E_i$. Weight it with the Fermi function and sum over subbands:

$$n_s=\sum_{i=0}^{\infty}D\int_{E_i}^{\infty}\frac{dE}{1+e^{(E-E_F)/k_BT}} .$$

**Student:** Can that integral be done without approximation?

**Lecturer:** Yes. Differentiate $-k_BT\ln\!\left(1+e^{(E_F-E)/k_BT}\right)$ with respect to $E$ and you recover the integrand. This antiderivative vanishes as $E\to\infty$, so the lower limit supplies the result:

$$\boxed{\,n_s=\frac{g\,m_t\,k_BT}{\pi\hbar^2}\sum_{i=0}^{\infty}\ln\!\left(1+e^{(E_F-E_i)/k_BT}\right)}$$

**Student:** There are infinitely many subbands. Why doesn't the sum diverge?

**Lecturer:** Because $\ln(1+y)<y$ for $y>0$, each term is smaller than $e^{(E_F-E_i)/k_BT}$. With $E_i$ growing as $(i+3/4)^{2/3}$, these bounds form a convergent series.

**Student:** But $n_s$ sits on the left and inside each $E_i$. Isn't that circular?

**Lecturer:** It's an implicit equation with one solution. Fix $n_s$: the $E_i$ are then known, and the right side rises continuously with $E_F$ from zero to infinity. It therefore equals $n_s$ at a single $E_F$.

**Student:** Couldn't I keep just the lowest subband and solve by hand?

**Lecturer:** You'd get

$$E_F^{(1)}=E_0+k_BT\ln\!\left(e^{n_s/(Dk_BT)}-1\right).$$

The omitted terms are positive, so $E_F^{(1)}$ lies above the solution of the full sum.

## One numerical case

**Student:** Then show me numbers, and tell me where they come from.

**Lecturer:** Take $n_s=$ 10¹² cm$^{-2}$ and $T=$ 77 K. The masses are assumed parameters of the model: $m_z=$ 0.9 $m_e$ and $m_t=$ 0.2 $m_e$, with $m_e$ the free-electron mass. For the relative permittivity I use the compiled value for Si at 300 K, 11.7 (Ioffe Institute).

**Student:** That value is for unstrained Si at another temperature.

**Lecturer:** So its use for the strained layer at 77 K is one more assumption of the model. The steps are:

- **Field:** $F=qn_s/(2\varepsilon)=$ 7.73 × 10⁶ V/m.
- **Subbands:** $E_0=$ 31.6 meV, $E_1=$ 55.6 meV and $E_2=$ 75.2 meV.
- **Density of states:** $D=$ 1.67 × 10¹⁴ eV$^{-1}$ cm$^{-2}$ per subband.
- **Thermal energy:** $k_BT=$ 6.64 meV.

Solving the boxed equation with the terms $i=0$ to 9 gives

$E_F=$ 33.7 meV, which is 2.10 meV above $E_0$.

**Student:** You cut the sum at $i=9$.

**Lecturer:** Extending it to $i=19$ changes $E_F$ by less than one part in a million.

**Student:** And my one-subband shortcut?

**Lecturer:** It puts the Fermi level 2.53 meV above $E_0$, higher than the full sum, as the argument required. In the full solution the lowest subband holds 95.8 percent of the electrons and the next one 4.0 percent. For this model well, then, the Fermi level lies between $E_0$ and $E_1$, and the second subband is populated by the thermal tail of the Fermi function.